# Spin Filtering by Exponential Decay in a Magnetic Tunnel Barrier: a program that tests the result

```python
"""Spin filtering by a magnetic tunnel barrier.

Result under test: if only the factors exp(-2 kappa d) are kept, an
unpolarized beam leaves the barrier with polarization
    P = (T_up - T_down)/(T_up + T_down) = tanh((kappa_down - kappa_up) d),
    kappa = sqrt(2 m phi)/hbar.
phi: barrier height above the electron energy (eV); d: thickness (nm);
m: electron mass in the barrier; E: kinetic energy in the electrode (eV).
Lengths are in nm and energies in eV throughout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

# 2 m_e / hbar^2 in 1/(eV nm^2)
C2 = 2 * const.m_e * const.e / const.hbar**2 * 1e-18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm

d = 2.0
phi_up, phi_down = 0.9, 1.1
E = 5.0
mass_light = 0.5
rough = 0.2
bias = 0.1
eps_r = 5.0
temperature = 4.0


def kappa(phi, mass=1.0):
    return np.sqrt(C2 * mass * phi)


def polarization(t_up, t_down):
    return (t_up - t_down) / (t_up + t_down)


def p_exponential(up, down, thickness=d, mass=1.0):
    return np.tanh((kappa(down, mass) - kappa(up, mass)) * thickness)


def t_numerical(phi, thickness, mass=1.0, volt=0.0):
    """Integrate the Schroedinger equation back from the outgoing wave.

    The state is (psi, psi'/mass); both are continuous at the faces.
    """
    k_left, k_right = np.sqrt(C2 * E), np.sqrt(C2 * (E + volt))

    def rhs(x, y):
        height = phi - volt * x / thickness
        return [mass * y[1], C2 * height * y[0]]

    sol = solve_ivp(rhs, (thickness, 0.0), [1.0 + 0j, 1j * k_right],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    psi, slope = sol.y[:, -1]
    incoming = 0.5 * (psi + slope / (1j * k_left))
    return k_right / k_left / abs(incoming)**2


def t_exact(phi, energy=E):
    s = np.sinh(kappa(phi) * d)
    return 1 / (1 + (energy + phi)**2 * s**2 / (4 * energy * phi))


def prefactor(phi):
    return 16 * E * phi / (E + phi)**2


spins = (phi_up, phi_down)
k_up, k_down = kappa(phi_up), kappa(phi_down)
f_up, f_down = np.exp(-2 * k_up * d), np.exp(-2 * k_down * d)
P = p_exponential(phi_up, phi_down)

# Exact matching formula and its thick-barrier limit against integration
t_num = [t_numerical(phi, d) for phi in spins]
for phi, t in zip(spins, t_num):
    assert abs(t / t_exact(phi) - 1) < 1e-6
    assert abs(t / (prefactor(phi) * np.exp(-2 * kappa(phi) * d)) - 1) < 1e-5
P_exact = polarization(*t_num)

# Exponential part isolated: effect of adding d to a thick barrier
P_isolated = {}
for mass in (1.0, mass_light):
    drop = [t_numerical(phi, 2 * d, mass) / t_numerical(phi, d, mass)
            for phi in spins]
    P_isolated[mass] = polarization(*drop)
    assert abs(P_isolated[mass]
               - p_exponential(phi_up, phi_down, d, mass)) < 1e-4
assert abs(P_isolated[1.0] - 0.77) < 0.005  # the claim of the exercise

# Small-splitting estimate
phi_mean, split = (phi_up + phi_down) / 2, phi_down - phi_up
P_small = np.tanh(kappa(phi_mean) * split * d / (2 * phi_mean))
assert abs(P_small - P_isolated[1.0]) < 2e-3

# Reflected beam
P_reflected = -(f_up - f_down) / (2 - f_up - f_down)

# Polarization grows with thickness while transmission falls
thin = [t_numerical(phi, 1.0) for phi in spins]
thick = [t_numerical(phi, 3.0) for phi in spins]
assert polarization(*thin) < P_exact < polarization(*thick)
assert sum(thin) > sum(t_num) > sum(thick)

# Oblique incidence, transverse energy e_t, conserved transverse momentum
oblique, oblique_exact = [], []
for phi in spins:
    value = quad(lambda e_t: np.exp(2 * d * (kappa(phi) - kappa(phi + e_t))),
                 0, E, epsabs=0, epsrel=1e-10, limit=200)[0]
    a = 2 * d * np.sqrt(C2)
    closed = 2 * (1 + a * np.sqrt(phi)) / a**2
    assert abs(value / closed - 1) < 1e-6
    weight = np.exp(-2 * d * kappa(phi))
    oblique.append(value * weight)
    full = quad(lambda e_t: t_exact(phi + e_t, E - e_t) / weight,
                0, E * (1 - 1e-9), epsabs=0, epsrel=1e-9, limit=200)[0]
    oblique_exact.append(full * weight)
P_oblique = polarization(*oblique)
P_oblique_exact = polarization(*oblique_exact)

# Gaussian thickness variation
rough_t = []
for phi in spins:
    k = kappa(phi)
    value = quad(lambda t: np.exp(-2 * k * (t - d) - (t - d)**2
                                  / (2 * rough**2)),
                 d - 8 * rough, d + 8 * rough, epsabs=0, epsrel=1e-10,
                 limit=200)[0] / (rough * np.sqrt(2 * np.pi))
    assert abs(value / np.exp(2 * k**2 * rough**2) - 1) < 1e-6
    rough_t.append(value * np.exp(-2 * k * d))
P_rough = polarization(*rough_t)

# Sloping barrier under bias
bias_t = []
for phi in spins:
    action = quad(lambda x: kappa(phi - bias * x / d), 0, d)[0]
    factor = np.exp(-2 * action)
    kl, kr = np.sqrt(C2 * E), np.sqrt(C2 * (E + bias))
    ql, qr = kappa(phi), kappa(phi - bias)
    faces = 16 * kl * ql * qr * kr / ((kl**2 + ql**2) * (kr**2 + qr**2))
    # semiclassical exponent: corrections of order kappa'/kappa^2
    assert abs(t_numerical(phi, d, volt=bias) / (faces * factor) - 1) < 0.01
    bias_t.append(factor)
P_bias = polarization(*bias_t)

# Image lowering at the midplane: alternating charges on both sides
n = np.arange(1, 200001)
image_sum = COULOMB / (eps_r * d) * np.sum((-1.0)**(n + 1) / n)
image = COULOMB * np.log(2) / (eps_r * d)
assert abs(image_sum / image - 1) < 1e-5
P_image = p_exponential(phi_up - image, phi_down - image)

# Thermal spread of electron energies
kT = const.k * temperature / const.e
thermal, thermal_series = [], []
for phi in spins:
    value = quad(lambda x: np.exp(2 * d * (kappa(phi) - kappa(phi - kT * x)))
                 / (4 * np.cosh(x / 2)**2), -40, 40,
                 epsabs=0, epsrel=1e-12, limit=400)[0]
    beta = kappa(phi) * d / phi
    series = 1 + np.pi**2 * kT**2 / 6 * (beta**2 + beta / (2 * phi))
    thermal.append(value * np.exp(-2 * kappa(phi) * d))
    thermal_series.append(series * np.exp(-2 * kappa(phi) * d))
dP_thermal = polarization(*thermal) - P
dP_series = polarization(*thermal_series) - P
assert abs(dP_thermal / dP_series - 1) < 0.02

# Half of the exchange splitting lost
P_half = p_exponential(phi_mean - split / 4, phi_mean + split / 4)

print(f"thickness d = {d:.1f} nm")
print(f"barrier heights up, down = {phi_up:.1f}, {phi_down:.1f} eV")
print(f"sqrt(2 m_e)/hbar = {np.sqrt(C2):.4f} nm^-1 eV^-1/2")
print(f"kappa up, down = {k_up:.4f}, {k_down:.4f} nm^-1")
print(f"kappa difference = {k_down - k_up:.4f} nm^-1")
print(f"(kappa difference) d = {(k_down - k_up) * d:.4f} (no unit)")
print(f"exponents 2 kappa d up, down = {2*k_up*d:.3f}, {2*k_down*d:.3f}")
print(f"exponential factors up, down = {f_up:.3e}, {f_down:.3e}")
print(f"ratio of factors up/down = {f_up / f_down:.3f}")
print(f"P, exponential factors alone = {100 * P:.2f} percent")
print(f"P, from integrated equation, d to 2d = {100*P_isolated[1.0]:.2f} percent")
print(f"P, small-splitting estimate = {100 * P_small:.2f} percent")
print(f"P of reflected beam, exponential factors as T (order of magnitude only) = {100 * P_reflected:.2e} percent")
for t in (1.0, 3.0):
    p_t = p_exponential(phi_up, phi_down, t)
    mean = 0.5 * sum(np.exp(-2 * kappa(phi) * t) for phi in spins)
    print(f"at {t:.0f} nm: P = {100*p_t:.1f} percent, mean factor = {mean:.2e}")
print(f"at 2 nm: mean factor = {(f_up + f_down) / 2:.2e}")
print("-- neglected effects, one at a time --")
print(f"electrode kinetic energy = {E:.1f} eV")
print(f"prefactors up, down = {prefactor(phi_up):.3f}, {prefactor(phi_down):.3f}")
print(f"exact T up, down = {t_num[0]:.3e}, {t_num[1]:.3e}")
print(f"P with prefactors = {100 * P_exact:.1f} percent")
print(f"P with oblique incidence = {100 * P_oblique:.1f} percent")
print(f"P with oblique incidence and exact T = {100*P_oblique_exact:.1f} percent")
print(f"P with band mass {mass_light:.1f} m_e = {100*P_isolated[mass_light]:.1f} percent")
print(f"rms thickness variation = {rough:.1f} nm")
print(f"dominant thickness up, down = {d-2*k_up*rough**2:.2f}, {d-2*k_down*rough**2:.2f} nm")
print(f"P with thickness variation = {100 * P_rough:.1f} percent")
print(f"bias = {bias:.1f} V, field = {10 * bias / d:.2f} MV/cm")
print(f"P with bias, electrons at the emitter Fermi level only = {100 * P_bias:.1f} percent")
print(f"relative permittivity = {eps_r:.1f}")
print(f"midplane image lowering = {image:.3f} eV")
print(f"P with image lowering = {100 * P_image:.1f} percent")
print(f"temperature = {temperature:.0f} K, kT = {1000 * kT:.3f} meV")
print(f"change of P by thermal spread = {100 * dP_thermal:.1e} percentage points")
print(f"P with half the splitting = {100 * P_half:.1f} percent")
print("all assertions hold")
```

Output:

```
thickness d = 2.0 nm
barrier heights up, down = 0.9, 1.1 eV
sqrt(2 m_e)/hbar = 5.1232 nm^-1 eV^-1/2
kappa up, down = 4.8603, 5.3732 nm^-1
kappa difference = 0.5130 nm^-1
(kappa difference) d = 1.0259 (no unit)
exponents 2 kappa d up, down = 19.441, 21.493
exponential factors up, down = 3.605e-09, 4.632e-10
ratio of factors up/down = 7.782
P, exponential factors alone = 77.23 percent
P, from integrated equation, d to 2d = 77.23 percent
P, small-splitting estimate = 77.17 percent
P of reflected beam, exponential factors as T (order of magnitude only) = -1.57e-07 percent
at 1 nm: P = 47.2 percent, mean factor = 4.08e-05
at 3 nm: P = 91.2 percent, mean factor = 1.13e-13
at 2 nm: mean factor = 2.03e-09
-- neglected effects, one at a time --
electrode kinetic energy = 5.0 eV
prefactors up, down = 2.068, 2.365
exact T up, down = 7.456e-09, 1.095e-09
P with prefactors = 74.4 percent
P with oblique incidence = 75.2 percent
P with oblique incidence and exact T = 72.5 percent
P with band mass 0.5 m_e = 62.0 percent
rms thickness variation = 0.2 nm
dominant thickness up, down = 1.61, 1.57 nm
P with thickness variation = 67.3 percent
bias = 0.1 V, field = 0.50 MV/cm
P with bias, electrons at the emitter Fermi level only = 78.3 percent
relative permittivity = 5.0
midplane image lowering = 0.100 eV
P with image lowering = 79.4 percent
temperature = 4 K, kT = 0.345 meV
change of P by thermal spread = 9.0e-05 percentage points
P with half the splitting = 47.2 percent
all assertions hold
```
